# Local slope of contact area against load in Greenwood–Williamson theory: verification in Python

```python
"""
Greenwood-Williamson contact: local slope alpha = d ln(area) / d ln(load).
Claim for Gaussian asperity heights, with h = separation / sigma and
F_p(h) = integral over s > h of (s-h)^p times the unit normal density:
    alpha = (2/3) F_0 F_{3/2} / (F_1 F_{1/2}),   2/3 < alpha < 1,
    alpha > 1/(1 + 5/(2 h^2)) for h > 0,
    alpha = 1 - 1/(2 h^2) + 4/h^4 + ... for large h.
Decay rates: rate_p = -d ln F_p / dh.
Example: polyurethane polishing pad on a rigid wafer, SI units inside.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri

NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def normal_density(s):
    return np.exp(-0.5 * s * s) / np.sqrt(2 * np.pi)


def root_grid(length):
    """Nodes x and weights on [0, sqrt(length)], used with t = x^2."""
    half = 0.5 * np.sqrt(length)
    return half * (NODES + 1), half * WEIGHTS


def F(p, h):
    x, w = root_grid(12.0 + max(-h, 0.0))
    return np.sum(w * 2 * x**(2 * p + 1) * normal_density(h + x * x))


def alpha(h):
    return (2 / 3) * (F(0, h) / F(1, h)) * (F(1.5, h) / F(0.5, h))


def rate(p, h):
    if p == 0:
        return normal_density(h) / F(0, h)
    return p * F(p - 1, h) / F(p, h)


# --- slope formula against an explicit population of a million asperities
count = 1_000_000
heights = ndtri((np.arange(count) + 0.5) / count)


def summed_area_load(h):
    compression = heights[heights > h] - h
    return np.log([compression.sum(), (compression**1.5).sum()])


worst_sum = 0.0
for h in (0.0, 1.0, 2.0):
    change = summed_area_load(h + 0.02) - summed_area_load(h - 0.02)
    worst_sum = max(worst_sum, abs(change[0] / change[1] - alpha(h)))
assert worst_sum < 1e-3

# --- ladder of decay rates, averaging identity and recursion
step = 1e-4
for h in (-2.0, 0.0, 1.0, 2.0, 4.0):
    r0, r1 = rate(0, h), rate(1, h)
    slope0 = (rate(0, h + step) - rate(0, h - step)) / (2 * step)
    slope1 = (rate(1, h + step) - rate(1, h - step)) / (2 * step)
    assert abs(slope0 - r0 * (r0 - h)) < 1e-6
    assert abs(slope1 - r1 * (r1 - r0)) < 1e-6
    assert h < r0 < r1 < rate(1.5, h)
    v, w = root_grid(12.0 + max(-h, 0.0))
    s = h + v * v
    tail = ndtr(-s)
    averaged = np.sum(w * tail) / np.sum(w * (normal_density(s) - s * tail))
    assert abs(averaged / rate(1.5, h) - 1) < 1e-8
    for p in (0.5, 1.0, 1.5, 2.5):
        right = h * F(p, h) + F(p + 1, h)
        assert abs(p * F(p - 1, h) / right - 1) < 1e-8

# --- bounds, monotonic rise and limits
grid = np.arange(-30, 30.01, 0.25)
slopes = np.array([alpha(h) for h in grid])
assert np.all(slopes > 2 / 3) and np.all(slopes < 1)
assert np.all(np.diff(slopes) > 0)
positive = grid > 0
assert np.all(slopes[positive] > 1 / (1 + 2.5 / grid[positive]**2))
assert abs(slopes[0] - 2 / 3) < 1e-3


def fourth_order(h):
    return h**4 * (alpha(h) - 1 + 0.5 / h**2)


coefficient = (900 * fourth_order(30.0) - 400 * fourth_order(20.0)) / 500
assert abs(coefficient - 4) < 0.02


# --- other height distributions, slope from the defining integrals
def slope_for_density(density, h, dh=0.01):
    logs = []
    for place in (h - dh, h + dh):
        logs.append([np.log(quad(lambda t: t**p * density(place + t),
                                 0, np.inf, epsabs=0, epsrel=1e-9)[0])
                     for p in (1, 1.5)])
    change = np.subtract(logs[1], logs[0])
    return change[0] / change[1]


slope_exponential = slope_for_density(lambda s: np.exp(-s), 2.0)
slope_power = slope_for_density(lambda s: s**-6.0, 2.0)
assert abs(slope_exponential - 1) < 1e-5
assert abs(slope_power - 8 / 7) < 1e-4

# --- example inputs (rough typical values)
pad_modulus, poisson = 100e6, 0.4
radius, sigma, density = 50e-6, 5e-6, 200e6
pressure, wafer_diameter = 20e3, 0.300
yield_stress, adhesion_work = 10e6, 0.05
cutoff, sharpening, fluid_share = 3.0, 0.2, 0.2
E_star = pad_modulus / (1 - poisson**2)


def population(h, top=np.inf, cap=np.inf, sharp=0.0, modulus=E_star):
    """Area fraction and nominal pressure summed over Hertz contacts.
    top: height cut-off in sigma; cap: largest mean contact pressure;
    sharp: radius falls as exp(-sharp * height/sigma)."""
    x, w = root_grid(min(12.0, top - h))
    s = h + x * x
    local_radius = radius * np.exp(-sharp * s)
    compression = sigma * x * x
    area = np.pi * local_radius * compression
    contact_pressure = (4 * modulus / (3 * np.pi)
                        * np.sqrt(compression / local_radius))
    number = density * w * 2 * x * normal_density(s) / ndtr(top)
    return np.array([np.sum(number * area),
                     np.sum(number * area * np.minimum(contact_pressure, cap))])


def population_slope(h, dh=0.01, **options):
    change = (np.log(population(h + dh, **options))
              - np.log(population(h - dh, **options)))
    return change[0] / change[1]


def separation(target, **options):
    upper = min(8.0, options.get("top", np.inf) - 0.02)
    return brentq(lambda h: np.log(population(h, **options)[1] / target),
                  -1.0, upper, xtol=1e-12)


h0 = separation(pressure)
area0 = population(h0)[0]
alpha0 = alpha(h0)
assert abs(area0 / (np.pi * density * radius * sigma * F(1, h0)) - 1) < 1e-8
scale = 4 / 3 * density * E_star * radius**0.5 * sigma**1.5
assert abs(scale * F(1.5, h0) / pressure - 1) < 1e-8
area_up = population(separation(1.01 * pressure))[0]
area_down = population(separation(pressure / 1.01))[0]
assert abs(np.log(area_up / area_down) / (2 * np.log(1.01)) - alpha0) < 1e-4

# --- neglected effects: altered cases, and ratios that are not area changes
z = np.linspace(1e-3, 2, 20001)
shear = 1.5 / (1 + z * z) - (1 + poisson) * (1 - z * np.arctan(1 / z))
onset_pressure = (2 / 3) * yield_stress / shear.max()
onset_compression = radius * (3 * np.pi * onset_pressure / (4 * E_star))**2
yield_share = quad(lambda t: t**1.5 * normal_density(h0 + t),
                   onset_compression / sigma, 12)[0] / F(1.5, h0)
h_cap = separation(pressure, cap=onset_pressure)
alpha_cap = population_slope(h_cap, cap=onset_pressure)
area_cap = population(h_cap, cap=onset_pressure)[0]
h_cut = separation(pressure, top=cutoff)
alpha_cut = population_slope(h_cut, top=cutoff)
alpha_last_touch = population_slope(cutoff - 0.01, dh=0.001, top=cutoff)
assert abs(alpha_last_touch - 0.8) < 0.005
h_soft = separation(pressure, modulus=E_star / 2)
area_soft = population(h_soft, modulus=E_star / 2)[0]
h_fluid = separation((1 - fluid_share) * pressure)
area_fluid = population(h_fluid)[0]
h_sharp = separation(pressure, sharp=sharpening)
alpha_sharp = population_slope(h_sharp, sharp=sharpening)
alpha_sharp_far = population_slope(10.0, sharp=sharpening)
assert alpha_sharp_far > 1
contacts = density * F(0, h0)
load_each = pressure / contacts
mean_compression = sigma * F(1, h0) / F(0, h0)
spacing = contacts**-0.5
neighbour_shift = load_each / (np.pi * E_star * spacing)
pull_off = 1.5 * np.pi * radius * adhesion_work
wafer_area = np.pi * wafer_diameter**2 / 4
h_last = -ndtri(1 / (density * wafer_area))

# --- printed numbers
print("h | F_0 | F_1 | F_3/2 | alpha | lower bound (all dimensionless)")
for h in (0.0, 1.0, 2.0, 3.0, 4.0, 6.0, 10.0):
    bound = 1 / (1 + 2.5 / h**2) if h > 0 else 0.0
    print(f"{h:4.1f} {F(0, h):.4e} {F(1, h):.4e} {F(1.5, h):.4e}"
          f" {alpha(h):.5f} {bound:.5f}")
for h in (6.0, 10.0, 20.0):
    print(f"h={h:.0f}: alpha {alpha(h):.6f}, two terms {1 - .5 / h**2:.6f},"
          f" three terms {1 - .5 / h**2 + 4 / h**4:.6f}")
print(f"alpha at h=-30: {slopes[0]:.5f}")
print(f"extrapolated h^-4 coefficient: {coefficient:.4f}")
print(f"largest gap, asperity sum vs formula: {worst_sum:.1e}")
print(f"slope, exponential heights: {slope_exponential:.5f}")
print(f"slope, heights with s^-6 tail: {slope_power:.5f}")
print(f"pad modulus {pad_modulus / 1e6:.0f} MPa, Poisson ratio {poisson}")
print(f"radius {radius * 1e6:.0f} um, sigma {sigma * 1e6:.0f} um")
print(f"asperity density {density / 1e6:.0f} per mm2")
print(f"contact modulus E*: {E_star / 1e6:.2f} MPa")
print(f"load scale (pressure / F_3/2): {scale / 1e6:.4f} MPa")
for p in (10e3, 20e3, 40e3):
    hp = separation(p)
    print(f"{p / 1e3:.0f} kPa: h {hp:.4f}, area {100 * population(hp)[0]:.4f} %,"
          f" alpha {alpha(hp):.4f}")
print(f"separation at 20 kPa: {h0 * sigma * 1e6:.2f} um")
print(f"mean real contact pressure: {pressure / area0 / 1e6:.2f} MPa")
print(f"contacts: {contacts / 1e6:.3f} per mm2")
print(f"mean compression: {mean_compression * 1e6:.3f} um")
print(f"load per contact: {load_each * 1e3:.3f} mN")
print(f"yield stress: {yield_stress / 1e6:.0f} MPa")
print(f"mean pressure at yield onset: {onset_pressure / 1e6:.2f} MPa")
print(f"load share past yield onset: {100 * yield_share:.1f} %")
print(f"capped at onset: alpha {alpha_cap:.4f}, area x {area_cap / area0:.3f}")
print(f"heights cut at {cutoff:.0f} sigma: alpha {alpha_cut:.4f}")
print(f"same, 0.01 sigma before last touch: alpha {alpha_last_touch:.4f}")
print(f"modulus halved: alpha {alpha(h_soft):.4f},"
      f" area x {area_soft / area0:.3f}")
print(f"slurry carries {100 * fluid_share:.0f} %: alpha {alpha(h_fluid):.4f},"
      f" area x {area_fluid / area0:.3f}")
print(f"radius as exp(-{sharpening} s): alpha {alpha_sharp:.4f}")
print(f"same at h=10: alpha {alpha_sharp_far:.4f}")
print(f"contact spacing if on a square grid: {spacing * 1e6:.0f} um")
print(f"shift from one neighbour / compression: "
      f"{100 * neighbour_shift / mean_compression:.2f} %")
print(f"work of adhesion: {adhesion_work * 1e3:.0f} mJ/m2")
print(f"pull-off force / contact load: {100 * pull_off / load_each:.3f} %")
print(f"contact radius / R: {np.sqrt(mean_compression / radius):.3f}")
print(f"smooth formula at one expected contact on {wafer_diameter * 1e3:.0f} mm wafer:"
      f" h {h_last:.3f}, alpha {alpha(h_last):.4f}")
print("done: every assertion held")
```

Printed output:

```
h | F_0 | F_1 | F_3/2 | alpha | lower bound (all dimensionless)
 0.0 5.0000e-01 3.9894e-01 4.3002e-01 0.87402 0.00000
 1.0 1.5866e-01 8.3315e-02 7.5668e-02 0.92231 0.28571
 2.0 2.2750e-02 8.4907e-03 6.6482e-03 0.95156 0.61538
 3.0 1.3499e-03 3.8215e-04 2.6397e-04 0.96847 0.78261
 4.0 3.1671e-05 7.1453e-06 4.4392e-06 0.97844 0.86486
 6.0 9.8659e-10 1.5636e-10 8.2036e-11 0.98852 0.93506
10.0 7.6199e-24 7.4746e-25 3.1012e-25 0.99536 0.97561
h=6: alpha 0.988520, two terms 0.986111, three terms 0.989198
h=10: alpha 0.995362, two terms 0.995000, three terms 0.995400
h=20: alpha 0.998774, two terms 0.998750, three terms 0.998775
alpha at h=-30: 0.66704
extrapolated h^-4 coefficient: 3.9986
largest gap, asperity sum vs formula: 1.6e-05
slope, exponential heights: 1.00000
slope, heights with s^-6 tail: 1.14286
pad modulus 100 MPa, Poisson ratio 0.4
radius 50 um, sigma 5 um
asperity density 200 per mm2
contact modulus E*: 119.05 MPa
load scale (pressure / F_3/2): 2.5097 MPa
10 kPa: h 2.1773, area 0.0819 %, alpha 0.9553
20 kPa: h 1.9351, area 0.1585 %, alpha 0.9501
40 kPa: h 1.6747, area 0.3055 %, alpha 0.9437
separation at 20 kPa: 9.68 um
mean real contact pressure: 12.62 MPa
contacts: 5.298 per mm2
mean compression: 1.904 um
load per contact: 3.775 mN
yield stress: 10 MPa
mean pressure at yield onset: 11.59 MPa
load share past yield onset: 71.4 %
capped at onset: alpha 0.9796, area x 1.210
heights cut at 3 sigma: alpha 0.9039
same, 0.01 sigma before last touch: alpha 0.8013
modulus halved: alpha 0.9437, area x 1.928
slurry carries 20 %: alpha 0.9519, area x 0.809
radius as exp(-0.2 s): alpha 0.9798
same at h=10: alpha 1.0049
contact spacing if on a square grid: 434 um
shift from one neighbour / compression: 1.22 %
work of adhesion: 50 mJ/m2
pull-off force / contact load: 0.312 %
contact radius / R: 0.195
smooth formula at one expected contact on 300 mm wafer: h 5.263, alpha 0.9858
done: every assertion held
```
